# A positive-ion flux factor for electronegative plasmas, measured against drift-diffusion solutions: verification in Python

```python
"""Edge-to-centre positive-ion flux factor of an electronegative slab plasma.

Result under test:
    h = Gamma_plus(edge) / (n_plus(0) * u_Bohm)
      ~ sqrt(weak**2 + rec**2) / (1 + alpha),  rec = front*ceiling/(front+ceiling)
weak    : electropositive edge plus parabolic negative-ion core
front   : recombination-flattened core with a thin edge layer
ceiling : limit set by local attachment-recombination balance
Symbols: gamma = Te/Ti; attach = attachment frequency * l^2/D;
bohm = u_Bohm*l/D; alpha = n_minus(0)/n_e(0); l = half gap; D = ion diffusivity.
The reference is a boundary-value solution of the drift-diffusion equations
with D held constant up to the sheath edge. A collision rate that rises with
ion speed would lower h, in the worked case by about a fifth.
Scaled densities are in n_e(0), lengths in l, fluxes in D*n_e(0)/l.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function

np.seterr(all="ignore")
SAG = np.sqrt(np.pi) * gamma_function(4 / 3) / gamma_function(5 / 6)


def electropositive(gamma, bohm):
    """Return theta and cos(theta) for the plasma without negative ions."""
    ratio = bohm / (1 + gamma)
    theta = brentq(lambda t: t * np.sin(t) - ratio * np.cos(t), 1e-9, np.pi / 2)
    return theta, np.cos(theta)


def local_integral(alpha):
    a = 4 * alpha * (1 + alpha)
    return 1 + 2 * alpha + a * np.arcsinh(1 / np.sqrt(a))


def flux_factor(gamma, attach, bohm, alpha):
    """Heuristic h and its parts (parts are relative to n_e(0)*u_Bohm)."""
    h_ep = electropositive(gamma, bohm)[1]
    core = 4 * alpha / bohm
    weak = h_ep + (1 - h_ep) * core
    q_e = 2 * attach * (1 + gamma) / bohm**2
    q_i = 4 * attach * alpha * (1 + 4 * alpha / 3) / (1 + alpha) / bohm**2
    front = np.sqrt((q_e + q_i) / (1 + q_e))
    ceiling = SAG * (1 + gamma) / bohm * np.sqrt(local_integral(alpha)**2 - 1)
    rec = front * ceiling / (front + ceiling)
    return np.hypot(weak, rec) / (1 + alpha), (h_ep, core, weak, front, ceiling, rec)


# ---- drift-diffusion boundary-value problem --------------------------------
# case = [gamma, attach, bohm, alpha, D_minus/D_plus, detachment*l^2/D]
# unknowns: n_e, n_minus/alpha, electron flux/(1+gamma), negative flux/alpha
# eigenvalues: (ionization-attachment)/(1+gamma), scaled recombination
def solve_case(case, x, y, p, tol=1e-3, max_nodes=4000):
    g, attach, bohm, alpha, ratio, detach = case

    def rhs(x, y, p):
        ne, m, q, s = y
        driving = q + alpha * s * (1 - 1 / ratio) / (1 + g)
        slope = -driving / (ne + 2 * g / (1 + g) * alpha * m)
        recomb = p[1] * attach / (alpha * (1 + alpha))
        return np.vstack((
            ne * slope,
            -s / ratio + g * m * slope,
            p[0] * ne + detach * alpha * m / (1 + g),
            attach * ne / alpha - recomb * (ne + alpha * m) * m - detach * m))

    def edges(ya, yb, p):
        return np.array([ya[0] - 1, ya[1] - 1, ya[2], ya[3], yb[3],
                         yb[2] - bohm / (1 + g) * (yb[0] + alpha * yb[1])])

    return solve_bvp(rhs, edges, x, y, p=p, tol=tol, max_nodes=max_nodes)


MESH = 1 - (1 - np.linspace(0, 1, 141))**2


def acceptable(sol, case):
    if sol.status != 0 or not np.all(np.isfinite(sol.y)):
        return False
    ne, m = sol.y[0], sol.y[1]
    return (ne.min() > 0 and ne.max() < 1.01 and m.min() > -1e-3
            and (ne + case[3] * m).min() > 0)


def march(state, goal):
    """Continue a solution from its own parameters to those of goal."""
    first, sol = state
    goal = np.array(goal, float)
    distance = np.max(np.abs(np.log(goal[:5] / first[:5])))
    step, done = min(1.0, 1.45 / max(distance, 1e-9)), 0.0
    while done < 1:
        trial = min(1.0, done + step)
        if trial > 1 - 1e-9:
            trial = 1.0
        case = np.empty(6)
        case[:5] = first[:5] * (goal[:5] / first[:5])**trial
        case[5] = first[5] + (goal[5] - first[5]) * trial
        new = solve_case(case, MESH, sol.sol(MESH), sol.p)
        if acceptable(new, case):
            sol, done, step = new, trial, step * 1.5
        else:
            step /= 2
            assert step > 1e-3, "continuation failed"
    return goal, sol


def edge_flux(state):
    """Positive-ion flux at the edge in units D*n_e(0)/l."""
    case, sol = state
    return sol.y[2, -1] * (1 + case[0])


def numerical_h(state):
    return edge_flux(state) / (state[0][2] * (1 + state[0][3]))


# ---- rough oxygen-like parameters, centimetre units -------------------------
half_gap, gas_kelvin, te_ev = 5.0, 600.0, 3.0
k_attach, k_recomb, k_ion_gas = 3e-11, 1e-7, 1e-9       # cm^3/s
k_detach, atom_fraction, k_electron_gas = 2e-10, 0.01, 5e-8
mass = 32 * const.atomic_mass
gamma0 = te_ev * const.e / (const.k * gas_kelvin)
u_bohm = 100 * np.sqrt(te_ev * const.e / mass)


def gas(mtorr):
    density = mtorr * 1e-3 * const.torr / (const.k * gas_kelvin) * 1e-6
    diffusivity = 1e4 * const.k * gas_kelvin / mass / (k_ion_gas * density)
    return density, diffusivity


def discharge(mtorr, alpha):
    density, diff = gas(mtorr)
    return np.array([gamma0, k_attach * density * half_gap**2 / diff,
                     u_bohm * half_gap / diff, alpha, 1.0, 0.0])


pressures = [20, 40, 80, 160]
alphas = [0.5, 1.5, 5.0, 15.0, 50.0]

# nearly electropositive start and its analytic limit
seed = discharge(pressures[0], 1e-3)
theta, h_ep_seed = electropositive(seed[0], seed[2])
guess = np.vstack((np.cos(theta * MESH), np.ones_like(MESH),
                   theta * np.sin(theta * MESH),
                   -gamma0 * theta * np.tan(theta * MESH) * (1 - MESH**20)))
start = solve_case(seed, MESH, guess, np.array([theta**2, 1.0]))
assert acceptable(start, seed), start.message
state = (seed, start)
ep_ratio = numerical_h(state) * (1 + seed[3]) / h_ep_seed
assert abs(ep_ratio - 1) < 0.02

# map over pressure and electronegativity
states = {}
for j, alpha in enumerate(alphas):
    state = march(state, discharge(pressures[0], alpha))
    states[0, j] = state
for i in range(1, len(pressures)):
    for j, alpha in enumerate(alphas):
        states[i, j] = march(states[i - 1, j], discharge(pressures[i], alpha))
shape = (len(pressures), len(alphas))
h_num, h_fit, h_two = np.empty(shape), np.empty(shape), np.empty(shape)
for (i, j), st in states.items():
    h_num[i, j] = numerical_h(st)
    h_fit[i, j], parts = flux_factor(*st[0][:4])
    h_two[i, j] = parts[0] / (1 + st[0][3])
error = h_fit / h_num - 1
error_two = h_two / h_num - 1
edge_ratio = h_num * (1 + np.array(alphas))
assert edge_ratio.max() < 1

# separate limits: numerical flux divided by the limiting law
last = len(pressures) - 1
para = march(states[last, 4], [50, 5, 2e4, 500, 1, 0])
para_ratio = edge_flux(para) / (4 * 500)
flat = march(states[last, 4], [50, 5e4, 2e5, 500, 1, 0])
flat_ratio = edge_flux(flat) / (4 * 500 * np.sqrt(5e4 / 500 / 3))
drift = march(states[last, 2], [400, 4000, 4e4, 10, 1, 0])
drift_ratio = edge_flux(drift) / np.sqrt(2 * 400 * 4000)
local = march(states[last, 0], [50, 3e5, 1e5, 1, 1, 0])
local_ratio = edge_flux(local) / (SAG * 51 * local_integral(1.0))
assert abs(para_ratio - 1) < 0.08      # finite gamma/alpha adds electron pressure
assert abs(flat_ratio - 1) < 0.12      # slight sag of the electron profile
assert abs(drift_ratio - 1) < 0.20     # finite gap and finite alpha
assert abs(local_ratio - 1) < 0.20     # finite attach: edge layer not yet thin

# closed integrals against quadrature
sag_quad = quad(lambda t: 2 / np.sqrt(3 - 3 * t**2 + t**4), 0, 1)[0]
assert abs(sag_quad - SAG) < 1e-8
for alpha in (0.5, 5.0):
    direct = quad(lambda t: 2 * np.sqrt(t**2 + 4 * alpha * (1 + alpha)), 0, 1)[0]
    assert abs(direct - local_integral(alpha)) < 1e-8

# exact uniform-electron core against the root-sum-square join, written here
# with the actual recombination strength; flux_factor uses attachment instead,
# so this scan does not measure the error of its join
join_error = []
for excess in np.logspace(-3, 3, 61):
    span = quad(lambda t: 2 / np.sqrt(excess + t**2 - t**4 / 3), 0, 1)[0]
    strength = span**2 / 2
    exact = np.sqrt(2 * strength * (excess + 2 / 3))
    join_error.append(np.sqrt(4 + 4 * strength / 3) / exact - 1)
assert min(join_error) > -1e-3 and max(join_error) < 0.13

# worked case: tighter solution and fluxes rebuilt from their definitions
wi, wj = 1, 2
case, coarse = states[wi, wj]
fine = solve_case(case, coarse.x, coarse.y, coarse.p, tol=1e-5, max_nodes=20000)
assert acceptable(fine, case)
work = (case, fine)
refinement = abs(numerical_h(work) / h_num[wi, wj] - 1)
assert refinement < 2e-3
g, attach, bohm, alpha = case[:4]
x = np.linspace(0, 1, 4001)
ne, m, q, s = fine.sol(x)
minus, plus = alpha * m, ne + alpha * m
net_ion = (1 + g) * fine.p[0]
recomb = fine.p[1] * attach / (alpha * (1 + alpha))
log_slope = np.gradient(ne, x, edge_order=2) / ne
flux_p = -(np.gradient(plus, x, edge_order=2) + g * plus * log_slope)
flux_m = -(np.gradient(minus, x, edge_order=2) - g * minus * log_slope)
made_p = cumulative_trapezoid((net_ion + attach) * ne - recomb * plus * minus,
                              x, initial=0)
made_m = cumulative_trapezoid(attach * ne - recomb * plus * minus, x, initial=0)
inside = (x > 0.02) & (x < 0.95)
balance = max(np.abs(flux_p - made_p)[inside].max(),
              np.abs(flux_m - made_m)[inside].max()) / np.abs(made_p).max()
assert balance < 0.01

# physical numbers and neglected effects of the worked case
density, diff = gas(pressures[wi])
ne0 = recomb * diff / half_gap**2 / k_recomb
np0 = (1 + alpha) * ne0
h_work = numerical_h(work)
wall_flux = h_work * np0 * u_bohm
k_ionize = (net_ion + attach) * diff / half_gap**2 / density
detach_rate = k_detach * atom_fraction * density
with_detach = march(work, list(case[:5]) + [detach_rate * half_gap**2 / diff])
with_mobility = march(work, list(case[:4]) + [1.5, 0])
local_alpha = np.maximum(minus, 0) / ne
speed = (q * (1 + g) + alpha * s) / (plus * bohm)
sound = np.sqrt((1 + local_alpha) / (1 + g * local_alpha))
mach = speed / sound
inner = x < 0.98
mach_peak = mach[inner].max()
mach_place = x[inner][np.argmax(mach[inner])]
free_path = u_bohm / (k_ion_gas * density)
electron_diff = 1e4 * te_ev * const.e / const.m_e / (k_electron_gas * density)
friction = wall_flux * half_gap / (electron_diff * ne0)
debye = 100 * np.sqrt(const.epsilon_0 * te_ev / (const.e * ne0 * 1e6))
h_w, (h_ep, core, weak, front, ceiling, rec) = flux_factor(*case[:4])

print(f"half gap {half_gap:.1f} cm; gas and ions {gas_kelvin:.0f} K; Te {te_ev:.1f} eV")
print(f"coefficients cm^3/s: attachment {k_attach:.1e}, recombination {k_recomb:.1e}")
print(f"ion-gas momentum transfer {k_ion_gas:.1e} cm^3/s; ion mass 32 u")
print(f"gamma = Te/Ti {gamma0:.2f}; Bohm speed {u_bohm:.4e} cm/s")
print("LIMITS, numerical flux / limiting law (dimensionless)")
print(f"electropositive {ep_ratio:.4f}; parabolic {para_ratio:.4f}")
print(f"diffusive flattened {flat_ratio:.4f}; drift flattened {drift_ratio:.4f}")
print(f"locally balanced {local_ratio:.4f}; sag constant c {SAG:.5f}")
print(f"largest error of core join using recombination strength, not attachment: {100 * max(join_error):.2f} %")
print("MAP, columns alpha =", " ".join(f"{a:g}" for a in alphas))
for i, pressure in enumerate(pressures):
    c = discharge(pressure, 1.0)
    print(f"{pressure} mTorr: A {c[1]:.1f}, B {c[2]:.1f} (dimensionless)")
    print("  h numerical ", " ".join(f"{v:.5f}" for v in h_num[i]))
    print("  h heuristic ", " ".join(f"{v:.5f}" for v in h_fit[i]))
    print("  error %     ", " ".join(f"{100 * v:+.1f}" for v in error[i]))
    print("  two-region %", " ".join(f"{100 * v:+.1f}" for v in error_two[i]))
worst = np.abs(error).max()
rms = np.sqrt(np.mean(error**2))
rms_two = np.sqrt(np.mean(error_two**2))
print(f"heuristic: worst error {100 * worst:.1f} %, rms {100 * rms:.1f} %")
print(f"two-region alone: rms error {100 * rms_two:.1f} %")
print(f"largest edge positive-ion density / central electron density {edge_ratio.max():.3f}")
print(f"WORKED CASE {pressures[wi]} mTorr, alpha {alpha:g}")
print(f"gas density {density:.4e} cm^-3; ion diffusivity {diff:.1f} cm^2/s")
print(f"attachment frequency {k_attach * density:.4e} 1/s; A {attach:.2f}; B {bohm:.2f}")
print(f"h_ep {h_ep:.5f}; parabolic 4 alpha/B {core:.5f}; W {weak:.5f}")
print(f"F {front:.5f}; C {ceiling:.5f}; R {rec:.5f}")
print(f"h heuristic {h_w:.5f}; h numerical {h_work:.5f}")
print(f"solver refinement change {refinement:.1e}; flux balance error {balance:.1e}")
print(f"n_e(0) {ne0:.3e} cm^-3; n_plus(0) {np0:.3e} cm^-3")
print(f"wall flux {wall_flux:.3e} cm^-2 s^-1 = {wall_flux * const.e * 1e3:.4f} mA/cm^2")
print(f"required ionization coefficient {k_ionize:.3e} cm^3/s")
print("SOME NEGLECTED EFFECTS in the worked case (speed-dependent ion collisions not included)")
print(f"detachment: {k_detach:.1e} cm^3/s, atom fraction {100 * atom_fraction:.1f} %")
print(f"detachment {detach_rate:.3e} 1/s; recombination {k_recomb * np0:.3e} 1/s")
print(f"h with detachment at the same alpha {numerical_h(with_detach):.5f}")
print(f"h with D_minus/D_plus = 1.5 {numerical_h(with_mobility):.5f}")
print(f"ion path at Bohm speed / half gap {free_path / half_gap:.4f}")
print(f"peak ion speed / local sound speed, outermost edge layer excluded: {mach_peak:.2f} at x/l = {mach_place:.3f}")
print(f"electron friction at wall flux / (central electron pressure / half gap) {friction:.2e}")
print(f"central Debye length {debye:.4f} cm")

assert worst < 0.35
assert rms < rms_two
print("every check passed")
```

Output:

```
half gap 5.0 cm; gas and ions 600 K; Te 3.0 eV
coefficients cm^3/s: attachment 3.0e-11, recombination 1.0e-07
ion-gas momentum transfer 1.0e-09 cm^3/s; ion mass 32 u
gamma = Te/Ti 58.02; Bohm speed 3.0076e+05 cm/s
LIMITS, numerical flux / limiting law (dimensionless)
electropositive 1.0028; parabolic 1.0299
diffusive flattened 0.9857; drift flattened 1.0882
locally balanced 0.8317; sag constant c 1.40218
largest error of core join using recombination strength, not attachment: 10.62 %
MAP, columns alpha = 0.5 1.5 5 15 50
20 mTorr: A 49.8, B 310.5 (dimensionless)
  h numerical  0.20474 0.13487 0.06388 0.03028 0.01607
  h heuristic  0.20973 0.13603 0.06450 0.03091 0.01662
  error %      +2.4 +0.9 +1.0 +2.1 +3.4
  two-region % -20.5 -27.6 -36.3 -49.6 -70.2
40 mTorr: A 199.4, B 621.0 (dimensionless)
  h numerical  0.13655 0.09894 0.04996 0.02357 0.01160
  h heuristic  0.14059 0.09829 0.04871 0.02313 0.01164
  error %      +3.0 -0.7 -2.5 -1.9 +0.3
  two-region % -34.0 -45.4 -54.9 -64.2 -77.1
80 mTorr: A 797.5, B 1242.0 (dimensionless)
  h numerical  0.08680 0.07160 0.04067 0.02007 0.00957
  h heuristic  0.09289 0.07340 0.03999 0.01941 0.00928
  error %      +7.0 +2.5 -1.7 -3.3 -3.0
  two-region % -45.4 -60.3 -70.9 -77.9 -85.4
160 mTorr: A 3190.1, B 2483.9 (dimensionless)
  h numerical  0.05202 0.04875 0.03229 0.01741 0.00853
  h heuristic  0.05811 0.05288 0.03319 0.01724 0.00827
  error %      +11.7 +8.5 +2.8 -1.0 -3.0
  two-region % -53.3 -70.1 -81.2 -86.9 -91.6
heuristic: worst error 11.7 %, rms 4.2 %
two-region alone: rms error 63.5 %
largest edge positive-ion density / central electron density 0.820
WORKED CASE 40 mTorr, alpha 5
gas density 6.4377e+14 cm^-3; ion diffusivity 2421.6 cm^2/s
attachment frequency 1.9313e+04 1/s; A 199.38; B 620.98
h_ep 0.13516; parabolic 4 alpha/B 0.03221; W 0.16302
F 0.26453; C 2.92088; R 0.24256
h heuristic 0.04871; h numerical 0.04996
solver refinement change 2.5e-09; flux balance error 7.9e-06
n_e(0) 9.480e+09 cm^-3; n_plus(0) 5.688e+10 cm^-3
wall flux 8.546e+14 cm^-2 s^-1 = 0.1369 mA/cm^2
required ionization coefficient 6.167e-11 cm^3/s
SOME NEGLECTED EFFECTS in the worked case (speed-dependent ion collisions not included)
detachment: 2.0e-10 cm^3/s, atom fraction 1.0 %
detachment 1.288e+03 1/s; recombination 5.688e+03 1/s
h with detachment at the same alpha 0.04763
h with D_minus/D_plus = 1.5 0.04792
ion path at Bohm speed / half gap 0.0934
peak ion speed / local sound speed, outermost edge layer excluded: 0.98 at x/l = 0.980
electron friction at wall flux / (central electron pressure / half gap) 2.75e-03
central Debye length 0.0132 cm
every check passed
```
